# Airy states at the base of a tapered fin: a numerical check

```python
"""Electron states in a tall fin that widens linearly towards a closed base.

Result under test: for width w(z) = w_b - s*z (z = height above the base),
lateral mode n gives Airy states near the base with length
    ell = w_b * (m_x / (2 pi^2 n^2 m_z s))**(1/3)
and energies E_n + a_k*F*ell, F = 2*E_n*s/w_b, where -a_k are zeros of Ai.
m_x, m_z: masses across the fin and along its height (units of m0).
Next order: energy a_k*F*ell times (1+q), mean height 2*a_k*ell/3 times
(1-q), with q = (4/5)*a_k*s*ell/w_b.
Independent road: diagonalization of the full two-dimensional hard-wall
problem in polynomials. Internal units: nm and eV.
"""
import numpy as np
from numpy.polynomial.legendre import leggauss, legvander
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import eigh
from scipy.optimize import brentq
from scipy.special import ai_zeros, airy

HB2 = const.hbar**2 / (2 * const.m_e) / const.e * 1e18   # hbar^2/2m0, eV nm^2
KB = const.k / const.e                                   # eV/K
E2_EPS0 = const.e / const.epsilon_0 * 1e9                # e^2/eps0, eV nm
A1, A2 = -ai_zeros(2)[0]
NODES, WEIGHTS = leggauss(100)


def edge_functions(index, t):
    """Polynomials vanishing at t = -1 and 1, with their derivatives."""
    p = legvander(t, index.max() + 2)
    scale = 1 / np.sqrt(4 * index + 6)
    return ((p[:, index] - p[:, index + 2]) * scale,
            -(2 * index + 3) * p[:, index + 1] * scale)


def inner(a, weight, b):
    return (a * weight[:, None]).T @ b


def solve_2d(s, height, m_x, m_z, w_b, n_u=6, n_z=36, parity=0):
    """Two lowest energies and mean heights of the full 2D problem.

    Coordinates u = x/w(z) and z; parity 0/1 = even/odd across the fin."""
    z, wz = (NODES + 1) * height / 2, WEIGHTS * height / 2
    u, wu = NODES / 2, WEIGHTS / 2
    Z, dZ = edge_functions(np.arange(n_z), NODES)
    U, dU = edge_functions(2 * np.arange(n_u) + parity, NODES)
    dZ, dU = dZ * 2 / height, dU * 2
    w = w_b - s * z
    assert w.min() > 0
    UU = inner(U, wu, U)
    ZZ_over_w = inner(Z, wz / w, Z)
    cross = s * np.kron(inner(dZ, wz, Z), inner(U, wu * u, dU))
    energy_form = (HB2 / m_x * np.kron(ZZ_over_w, inner(dU, wu, dU))
                   + HB2 / m_z * (np.kron(inner(dZ, wz * w, dZ), UU)
                                  + cross + cross.T
                                  + s**2 * np.kron(ZZ_over_w,
                                                   inner(dU, wu * u**2, dU))))
    norm_form = np.kron(inner(Z, wz * w, Z), UU)
    height_form = np.kron(inner(Z, wz * w * z, Z), UU)
    e, v = eigh(energy_form, norm_form, subset_by_index=[0, 1])
    return e, np.einsum('ik,ij,jk->k', v, height_form, v)


def solve_adiabatic(s, height, m_x, m_z, w_b, diagonal_term, n_z=36):
    """All basis states of the one-dimensional problem for lateral mode 1."""
    z, wz = (NODES + 1) * height / 2, WEIGHTS * height / 2
    Z, dZ = edge_functions(np.arange(n_z), NODES)
    dZ = dZ * 2 / height
    w = w_b - s * z
    potential = HB2 / m_x * np.pi**2 / w**2
    if diagonal_term:
        potential = potential + HB2 / m_z * (s / w)**2 * (np.pi**2 / 12 + 0.25)
    e, v = eigh(HB2 / m_z * inner(dZ, wz, dZ) + inner(Z, wz * potential, Z),
                inner(Z, wz, Z))
    return e, np.einsum('ik,ij,jk->k', v, inner(Z, wz * z, Z), v)


def airy_length(s, m_x, m_z, w_b, n=1):
    return w_b * (m_x / (2 * np.pi**2 * n**2 * m_z * s))**(1 / 3)


# ---- silicon valley masses for (110) sidewalls, height along [001] ----
m_t, m_l = 0.19, 0.92                       # rough silicon masses
r = 1 / np.sqrt(2)
axes = np.array([[r, r, 0], [r, -r, 0], [0, 0, 1]])   # across, along, height
inv = axes @ np.diag([1 / m_l, 1 / m_t, 1 / m_t]) @ axes.T
m_x, m_z = 1 / inv[0, 0], 1 / inv[2, 2]
m_y = 1 / (inv[1, 1] - inv[0, 1]**2 / inv[0, 0])
assert abs(m_x - 2 * m_l * m_t / (m_l + m_t)) < 1e-12
assert abs(m_y - (m_l + m_t) / 2) < 1e-12
assert abs(inv[0, 2]) + abs(inv[1, 2]) < 1e-12

# ---- example fin and derived scales ----
w_b, H, s = 8.0, 50.0, 0.05
ell = airy_length(s, m_x, m_z, w_b)
E_b = HB2 * np.pi**2 / (m_x * w_b**2)
F = 2 * E_b * s / w_b
q = 0.8 * A1 * s * ell / w_b

# ---- Airy moments by quadrature ----
slope_at_wall = airy(-A1)[1]


def airy_density(y):
    """Normalized probability density in y = z/ell."""
    return (airy(y - A1)[0] / slope_at_wall)**2


moments = [quad(lambda y: y**p * airy_density(y), 0, 16, epsabs=1e-11)[0]
           for p in range(3)]
assert np.allclose(moments, [1, 2 * A1 / 3, 8 * A1**2 / 15], rtol=1e-7)
outside = quad(airy_density, A1, 16, epsabs=1e-11)[0]
assert abs(outside - (airy(0)[1] / slope_at_wall)**2) < 1e-7

# ---- diagonal adiabatic term from lateral modes at two nearby widths ----
for n in (1, 2, 3):
    x, dw = NODES * w_b / 2, 1e-4

    def mode(width):
        return np.sqrt(2 / width) * np.sin(n * np.pi * (x / width + 0.5))
    change = (mode(w_b + dw) - mode(w_b - dw)) / (2 * dw)
    measured = w_b**2 * np.sum(WEIGHTS * w_b / 2 * change**2)
    assert abs(measured / (np.pi**2 * n**2 / 12 + 0.25) - 1) < 1e-5

# ---- power law in slope and dependence on lateral mode, from 2D ----
small = 1e-4
ell_small = airy_length(small, m_x, m_z, w_b)
z_a = solve_2d(small, 8 * ell_small, m_x, m_z, w_b)[1][0]
z_b = solve_2d(2 * small, 8 * ell_small / 2**(1 / 3), m_x, m_z, w_b)[1][0]
exponent = np.log(z_b / z_a) / np.log(2)
assert abs(exponent + 1 / 3) < 0.003        # next order shifts it by ~0.001
z_odd = solve_2d(small, 8 * ell_small, m_x, m_z, w_b, parity=1)[1][0]
mode_ratio = z_odd / z_a
assert abs(mode_ratio - 2**(-2 / 3)) < 0.003

# ---- next-order factors: deviation from leading order over prediction ----
s_test = 1e-3
ell_t = airy_length(s_test, m_x, m_z, w_b)
q_t = 0.8 * A1 * s_test * ell_t / w_b
e_t, z_t = solve_2d(s_test, 8 * ell_t, m_x, m_z, w_b)
lead_t = A1 * 2 * E_b * s_test / w_b * ell_t
ratio_energy = ((e_t[0] - E_b) / lead_t - 1) / q_t
ratio_height = (1 - z_t[0] / (2 * A1 * ell_t / 3)) / q_t
assert abs(ratio_energy - 1) < 0.05 and abs(ratio_height - 1) < 0.05

# ---- adiabatic bounds and order of the mode-mixing energy ----
mixing = []
for slope in (0.01, 0.02, s):
    tall = 8 * airy_length(slope, m_x, m_z, w_b)
    e_full = solve_2d(slope, tall, m_x, m_z, w_b)[0][0]
    e_low = solve_adiabatic(slope, tall, m_x, m_z, w_b, False)[0][0]
    e_high = solve_adiabatic(slope, tall, m_x, m_z, w_b, True)[0][0]
    assert e_low < e_full < e_high
    assert abs((e_full - e_low) / (e_high - e_low) - 1) < 0.1
    mixing.append(e_high - e_full)
diagonal_shift = e_high - e_low             # last pass: the example slope
mixing_exponent = np.log(mixing[1] / mixing[0]) / np.log(2)
assert abs(mixing_exponent - 8 / 3) < 0.15  # slow corrections in s**(1/3)

# ---- the example fin, both kinds of valley, and convergence ----
e_fin, z_fin = solve_2d(s, H, m_x, m_z, w_b)
e_big, z_big = solve_2d(s, H, m_x, m_z, w_b, n_u=8, n_z=48)
assert abs(e_big[0] - e_fin[0]) < 1e-8 and abs(z_big[0] - z_fin[0]) < 1e-4
e_tall, z_tall = solve_2d(s, 8 * ell, m_x, m_z, w_b)
assert abs((e_tall[0] - E_b) / (A1 * F * ell * (1 + q)) - 1) < 0.03
assert abs(z_tall[0] / (2 * A1 * ell / 3 * (1 - q)) - 1) < 0.03
ell_v = airy_length(s, m_t, m_l, w_b)       # valleys with long axis along z
e_v, z_v = solve_2d(s, H, m_t, m_l, w_b)
q_v = 0.8 * A1 * s * ell_v / w_b
assert abs(z_v[0] / (2 * A1 * ell_v / 3 * (1 - q_v)) - 1) < 0.015

# ---- loss of localization at very small slope ----
s_min = A1**3 * m_x * w_b**3 / (2 * np.pi**2 * m_z * H**3)
z_flat = solve_2d(s_min / 20, H, m_x, m_z, w_b)[1][0]
assert z_flat / H > 0.49 and z_fin[0] / H < 0.3

# ---- finite oxide barrier ----
barrier, m_ox = 3.1, 0.5                    # rough: eV, m0


def finite_well(width):
    def mismatch(k):
        kappa = np.sqrt(m_ox * (barrier - HB2 * k**2 / m_x) / HB2)
        return k * np.tan(k * width / 2) / m_x - kappa / m_ox
    k = brentq(mismatch, 1e-6, np.pi / width * (1 - 1e-9))
    return HB2 * k**2 / m_x


F_ox = s * (finite_well(w_b - 1e-3) - finite_well(w_b + 1e-3)) / 2e-3
ell_ox = (HB2 / (m_z * F_ox))**(1 / 3)
depth = m_ox / m_x / np.sqrt(m_ox * barrier / HB2)
assert abs(ell_ox / ell - (1 + 2 * depth / w_b)) < 0.005

# ---- thermal spreading within lateral mode 1 (nondegenerate) ----
e_1d, z_1d = solve_adiabatic(s, H, m_x, m_z, w_b, True, n_z=48)


def thermal_height(T):
    p = np.exp(-(e_1d - e_1d[0]) / (KB * T))
    return np.sum(p * z_1d) / np.sum(p)


# ---- electrostatic estimates ----
eps_si, eps_ox, t_ox, t_box, v_sub = 11.7, 3.9, 1.0, 25.0, 0.1
spread = A1 * ell
rise_per_density = E2_EPS0 / spread * (w_b / (8 * eps_si) + t_ox / (2 * eps_ox))
n_charge = F * ell / rise_per_density       # electrons per nm
spacing = e_fin[1] - e_fin[0]
n_fill = 8 / np.pi * np.sqrt(m_y * spacing / HB2)   # 4 valleys, 2 spins
decay = (w_b + 2 * t_ox * eps_si / eps_ox) / np.pi
base_step = v_sub / t_box * eps_ox / eps_si * decay
sub_shift = base_step * quad(
    lambda y: np.exp(-y * ell / decay) * airy_density(y), 0, 16)[0]

# ---- report ----
print(f"masses m_t, m_l: {m_t:.2f}, {m_l:.2f} m0")
print(f"masses m_x, m_y, m_z: {m_x:.3f}, {m_y:.3f}, {m_z:.3f} m0")
print(f"base width, top width, height: {w_b:.1f}, {w_b-s*H:.1f}, {H:.0f} nm")
print(f"slope s: {s:.3f}; each sidewall {np.degrees(np.arctan(s/2)):.2f} deg")
print(f"Airy zeros a1, a2: {A1:.4f}, {A2:.4f}")
print(f"lateral energy at base E_b: {E_b*1e3:.2f} meV")
print(f"force F: {F*1e3:.4f} meV/nm = {F*10:.5f} MV/cm times e")
print(f"Airy length ell: {ell:.2f} nm; F*ell: {F*ell*1e3:.3f} meV")
print(f"turning height a1*ell: {A1*ell:.2f} nm")
print(f"probability above turning height: {outside:.4f}")
print(f"leading localization energy: {A1*F*ell*1e3:.3f} meV")
print(f"leading mean height: {2*A1*ell/3:.2f} nm")
print(f"s*ell/w_b: {s*ell/w_b:.4f}; next-order fraction q: {q:.4f}")
print(f"corrected localization energy: {A1*F*ell*(1+q)*1e3:.3f} meV")
print(f"corrected mean height: {2*A1*ell/3*(1-q):.2f} nm")
print(f"2D, top far away: energy above E_b {(e_tall[0]-E_b)*1e3:.3f} meV, "
      f"mean height {z_tall[0]:.2f} nm")
print(f"2D, H = {H:.0f} nm: energy above E_b {(e_fin[0]-E_b)*1e3:.3f} meV, "
      f"mean height {z_fin[0]:.2f} nm")
print(f"2D ground energy, H = {H:.0f} nm: {e_fin[0]*1e3:.3f} meV")
print(f"2D spacing to second state: {spacing*1e3:.3f} meV "
      f"= {spacing/KB:.1f} K times k_B")
print(f"basis shift: energy {abs(e_big[0]-e_fin[0])*1e3:.1e} meV, "
      f"height {abs(z_big[0]-z_fin[0]):.1e} nm")
print(f"valleys along height: ell {ell_v:.2f} nm, 2D energy "
      f"{e_v[0]*1e3:.2f} meV, mean height {z_v[0]:.2f} nm")
print("tall-fin table: slope, ell, leading, corrected, 2D mean height (nm)")
for slope in (0.01, 0.02, 0.05, 0.10):
    L = airy_length(slope, m_x, m_z, w_b)
    c = 0.8 * A1 * slope * L / w_b
    z2 = solve_2d(slope, 8 * L, m_x, m_z, w_b)[1][0]
    print(f"  {slope:.2f}  {L:.2f}  {2*A1*L/3:.2f}  "
          f"{2*A1*L/3*(1-c):.2f}  {z2:.2f}")
print(f"2D exponent of mean height in slope near s = 1e-4: {exponent:.4f}")
print(f"2D height ratio, lateral mode 2 to mode 1: {mode_ratio:.4f}")
print(f"s = 1e-3, deviation/prediction: energy {ratio_energy:.3f}, "
      f"height {ratio_height:.3f}")
print(f"diagonal adiabatic shift: {diagonal_shift*1e6:.2f} micro-eV")
print(f"mode-mixing shift: {-mixing[2]*1e6:.3f} micro-eV; "
      f"exponent in slope {mixing_exponent:.3f}")
print(f"slope s_min that puts the turning height at the top: {s_min:.5f}; mean height at s_min/20: "
      f"{z_flat:.2f} nm")
print(f"oxide barrier {barrier:.1f} eV, oxide mass {m_ox:.1f} m0: "
      f"penetration {depth:.3f} nm")
print(f"finite barrier: E_b {finite_well(w_b)*1e3:.2f} meV, "
      f"ell {ell_ox:.2f} nm")
alpha, dwidth = 0.5, 0.3
print(f"nonparabolicity {alpha:.1f} /eV times ground energy: "
      f"{alpha*e_fin[0]:.4f}")
print(f"width change over ell: {s*ell:.3f} nm")
print(f"width fluctuation {dwidth:.1f} nm shifts E_b by "
      f"{2*E_b*dwidth/w_b*1e3:.2f} meV")
print(f"permittivities Si, oxide: {eps_si:.1f}, {eps_ox:.1f}; gate oxide "
      f"{t_ox:.1f} nm, buried oxide {t_box:.0f} nm")
print(f"rough estimate for substrate offset {v_sub:.1f} V: decay length {decay:.2f} nm, "
      f"base step {base_step*1e3:.2f} meV, level shift {sub_shift*1e3:.2f} meV")
print(f"line density where own charge, smeared along the fin, matches F*ell: {n_charge*1e7:.2e} /cm "
      f"(one electron per {1/n_charge:.0f} nm)")
print(f"line density filling up to second state: {n_fill*1e7:.2e} /cm")
for T in (4.0, 300.0):
    print(f"T = {T:.0f} K: k_B*T {KB*T*1e3:.3f} meV, thermal mean height in lowest lateral mode of the four valleys "
          f"{thermal_height(T):.2f} nm")
print("success")
```

Printed output:

```
masses m_t, m_l: 0.19, 0.92 m0
masses m_x, m_y, m_z: 0.315, 0.555, 0.190 m0
base width, top width, height: 8.0, 5.5, 50 nm
slope s: 0.050; each sidewall 1.43 deg
Airy zeros a1, a2: 2.3381, 4.0879
lateral energy at base E_b: 18.65 meV
force F: 0.2332 meV/nm = 0.00233 MV/cm times e
Airy length ell: 9.51 nm; F*ell: 2.217 meV
turning height a1*ell: 22.23 nm
probability above turning height: 0.1362
leading localization energy: 5.185 meV
leading mean height: 14.82 nm
s*ell/w_b: 0.0594; next-order fraction q: 0.1112
corrected localization energy: 5.761 meV
corrected mean height: 13.17 nm
2D, top far away: energy above E_b 5.804 meV, mean height 13.31 nm
2D, H = 50 nm: energy above E_b 5.804 meV, mean height 13.31 nm
2D ground energy, H = 50 nm: 24.459 meV
2D spacing to second state: 5.206 meV = 60.4 K times k_B
basis shift: energy 1.8e-10 meV, height 5.2e-10 nm
valleys along height: ell 4.75 nm, 2D energy 35.46 meV, mean height 7.01 nm
tall-fin table: slope, ell, leading, corrected, 2D mean height (nm)
  0.01  16.26  25.35  24.38  24.41
  0.02  12.91  20.12  18.90  18.96
  0.05  9.51  14.82  13.17  13.31
  0.10  7.55  11.76  9.69  9.94
2D exponent of mean height in slope near s = 1e-4: -0.3348
2D height ratio, lateral mode 2 to mode 1: 0.6304
s = 1e-3, deviation/prediction: energy 1.005, height 0.993
diagonal adiabatic shift: 10.04 micro-eV
mode-mixing shift: -0.248 micro-eV; exponent in slope 2.694
slope s_min that puts the turning height at the top: 0.00440; mean height at s_min/20: 24.93 nm
oxide barrier 3.1 eV, oxide mass 0.5 m0: penetration 0.249 nm
finite barrier: E_b 16.53 meV, ell 10.10 nm
nonparabolicity 0.5 /eV times ground energy: 0.0122
width change over ell: 0.475 nm
width fluctuation 0.3 nm shifts E_b by 1.40 meV
permittivities Si, oxide: 11.7, 3.9; gate oxide 1.0 nm, buried oxide 25 nm
rough estimate for substrate offset 0.1 V: decay length 4.46 nm, base step 5.94 meV, level shift 0.49 meV
line density where own charge, smeared along the fin, matches F*ell: 1.28e+05 /cm (one electron per 78 nm)
line density filling up to second state: 7.01e+06 /cm
T = 4 K: k_B*T 0.345 meV, thermal mean height in lowest lateral mode of the four valleys 13.31 nm
T = 300 K: k_B*T 25.852 meV, thermal mean height in lowest lateral mode of the four valleys 22.44 nm
success
```
